**PAW projection onto atom-centred orbitals: spilling, reconstructed Hamiltonian and COHP**

The program projects PAW Bloch states ψ = ψ̃ + Σ(φ − φ̃)⟨p̃|ψ̃⟩ onto Bloch sums χ of atomic orbitals, with T = ⟨χ|ψ⟩, S = ⟨χ|χ⟩, O = T†S⁻¹T, spilling 1 − O_nn, C = S^(−1/2) T O^(−1/2) and H_rec = CεC†. The model is a two-atom chain of Pöschl–Teller wells (cell 7 bohr, one core level per atom, four basis orbitals, four bands, three filled), with its own PAW dataset and an all-electron plane-wave reference. It asserts that the plane-wave plus in-sphere formula for T matches real-space quadrature, that ⟨ψ|ψ⟩ − O_nn is the least-squares residual, that ⟨χ|H|χ⟩ = TεT† needs all eigenstates including the cores, that the omitted weight is C(1 − O)C†, and that PAW bands, norms, spilling and ICOHP agree with the all-electron ones within stated tolerances. It also asserts that H(R) equals a real-space integral between projected Wannier functions, that C beats randomly rotated unitaries in closeness to the Löwdin orbitals, that the populations obey the band-energy and all-band sum rules and equal a finite-difference derivative of the band energy, and that O is singular with five bands. The short-bond ICOHP is asserted to be unchanged by a 1 Ha shift for four bands and to change for three bands and for the raw non-orthogonal form, and the three-dimensional Fourier–Bessel and in-sphere kernels are tested against Cartesian quadrature. The output shows a charge spilling of 0.0097 (−0.05 without off-site sphere terms), ICOHPs of −0.641 Ha and −0.095 Ha for the 3 and 4 bohr bonds, and an s–s element of −0.298 Ha against +0.035 Ha between the Löwdin orbitals.

## Check in Python

```python
# Projection of PAW Bloch states psi = psi~ + sum (phi - phi~)<p|psi~> on atom-centred chi_mu.
# Under test (Hartree atomic units, inner products over one cell):
#  T = <chi_mu,k|psi_nk> = plane-wave sum + in-sphere overlaps (on-site and off-site);
#  S = basis overlap, O = T^+ S^-1 T, spilling 1 - O_nn = squared distance to the basis span if <psi|psi> = 1;
#  C = S^-1/2 T O^-1/2, H_rec(k) = C eps C^+, H(R) = mean_k exp(-ikR) H(k) = <w_mu,0|H|w_nu,R>;
#  bond COHP weight = 2 f mean_k Re[C*_mu,n C_nu,n exp(ikR) H_mu,nu(R)], its sum rules and
#  its behaviour under a shift of the energy zero.
# Model: 1D chain of Poeschl-Teller wells -lam(lam+1)/2 alpha^2 sech^2(alpha x), atoms A and B,
# one core level each, basis order sA pA sB pB; reference = all-electron (AE) plane waves.
# The 3D Fourier-Bessel and in-sphere kernels are tested against Cartesian quadrature.
import numpy as np
from numpy.polynomial import Polynomial
from numpy.polynomial.legendre import leggauss
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, expm
from scipy.special import spherical_jn
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
a, alpha, rc, ecut, nk, nocc, f = 7.0, 1.5, 1.2, 50.0, 12, 3, 2.0
tau, lam = [0.0, 3.0], [2.7, 2.5]
e_even2, e_odd2 = 0.5, 0.0
depth = [0.5 * l * (l + 1) * alpha**2 for l in lam]
level = lambda at, n: -0.5 * alpha**2 * (lam[at] - n)**2
vat = lambda x, at: -depth[at] / np.cosh(alpha * x)**2
vcr = lambda x: sum(vat(np.mod(x, a) - tau[t] - R * a, t) for t in (0, 1) for R in range(-4, 5))
fmt = lambda v, d=4: ' '.join(f'{x:.{d}f}' for x in np.atleast_1d(v))
dag = lambda m: np.conj(np.swapaxes(m, -1, -2))

# analytic basis
orbs = [(0, 2), (0, 1), (1, 2), (1, 1)]
hl = 0.02
xl = np.arange(-2400, 2401) * hl
def raw(mu, x):
    at, n = orbs[mu]
    s, t = 1 / np.cosh(alpha * x), np.tanh(alpha * x)
    return s**(lam[at] - n) * (t if n == 1 else (2 * lam[at] - 1) * t * t - 1)
nrm = [np.sqrt(np.sum(raw(m, xl)**2) * hl) for m in range(4)]
chi = lambda m, x: raw(m, x) / nrm[m]
tmu = np.array([tau[o[0]] for o in orbs])
emu = np.array([level(*o) for o in orbs])
chil = np.array([chi(m, xl) for m in range(4)])
Rs = np.arange(-7, 8)
sR = np.array([[[np.sum(chil[m] * chi(n, xl + tmu[m] - tmu[n] - R * a)) * hl
                 for n in range(4)] for m in range(4)] for R in Rs])
def pw_coeff(q):   # <q|chi_mu,k> in normalised plane waves
    ft = np.exp(-1j * np.outer(q, xl)) @ chil.T * hl
    return ft * np.exp(-1j * np.outer(q, tmu)) / np.sqrt(a)

# PAW dataset
gx, gw = leggauss(80)
xs, ws = rc * gx, rc * gw
def match(powers, derivs):
    M = np.array([[Polynomial.basis(p).deriv(d)(rc) if d else rc**p for p in powers]
                  for d in range(len(derivs))])
    c = np.zeros(max(powers) + 1)
    c[powers] = np.linalg.solve(M, derivs)
    return Polynomial(c)
def dataset(at):
    s, t, V = 1 / np.cosh(alpha * rc), np.tanh(alpha * rc), depth[at]
    v0, v1, v2 = -V * s * s, 2 * alpha * V * s * s * t, V * alpha**2 * (6 * s**4 - 4 * s * s)
    vloc = match([0, 2, 4], [v0, v1, v2])
    spec = [(0, level(at, 2)), (0, e_even2), (1, level(at, 1)), (1, e_odd2)]
    sols, pol = [], []
    for par, e in spec:
        so = solve_ivp(lambda x, y: [y[1], 2 * (vat(x, at) - e) * y[0]], [0, rc],
                       [1.0 - par, float(par)], method='DOP853', rtol=1e-12, atol=1e-13,
                       dense_output=True)
        y, dy = so.y[0, -1], so.y[1, -1]
        pol.append(match([par, par + 2, par + 4, par + 6],
                         [y, dy, 2 * (v0 - e) * y, 2 * v1 * y + 2 * (v0 - e) * dy]))
        sols.append(so.sol)
    ae = lambda x: np.array([sols[i](np.abs(x))[0] * (np.sign(x) if spec[i][0] else 1.0)
                             for i in range(4)])
    ps = lambda x: np.array([p(x) for p in pol])
    en = np.array([e for _, e in spec])
    ph, pt = ae(xs), ps(xs)
    hpt = np.array([-0.5 * p.deriv(2)(xs) for p in pol]) + vloc(xs) * pt
    src = en[:, None] * pt - hpt
    proj = np.linalg.solve((src * ws) @ pt.T, src)
    tail = vcr(xs + tau[at]) - vat(xs, at)
    D = (ph * ws) @ ((en[:, None] + tail) * ph).T - (pt * ws) @ (hpt + tail * pt).T
    assert np.abs(D - D.T).max() < 1e-8
    Q = (ph * ws) @ ph.T - (pt * ws) @ pt.T
    return dict(vloc=vloc, delta=lambda x: ae(x) - ps(x), proj=proj, D=D, Q=Q)
ds = [dataset(0), dataset(1)]
WR = np.array([[np.concatenate([(ds[t]['delta'](xs) * ws) @ chi(m, xs + tau[t] + R * a - tmu[m])
                                for t in (0, 1)]) for m in range(4)] for R in Rs])
onsite = np.array([[orbs[m][0] == i // 4 for i in range(8)] for m in range(4)])

nmax = 34
Gd = 2 * np.pi * np.arange(-2 * nmax, 2 * nmax + 1) / a
Gs = np.where(Gd == 0, 1.0, Gd)
sech2 = np.where(Gd == 0, 2 / alpha, np.pi * Gs / (alpha**2 * np.sinh(np.pi * Gs / (2 * alpha))))
Vae = sum(-depth[t] * sech2 * np.exp(-1j * Gd * tau[t]) for t in (0, 1)) / a
Vps = Vae + sum(np.exp(-1j * Gd * tau[t]) * (np.exp(-1j * np.outer(Gd, xs))
                @ (ws * (ds[t]['vloc'](xs) - vat(xs, t)))) for t in (0, 1)) / a

ng = 1400
hg = a / ng
xg = np.arange(ng) * hg
chiR = np.array([[chi(m, xg - tmu[m] - R * a) for m in range(4)] for R in Rs])
HchiR = np.array([[(emu[m] + vcr(xg) - vat(xg - tmu[m] - R * a, orbs[m][0])) * chiR[i, m]
                   for m in range(4)] for i, R in enumerate(Rs)])
delR = np.zeros((3, 8, ng))
for i, R in enumerate((-1, 0, 1)):
    for t in (0, 1):
        u = xg - tau[t] - R * a
        ins = np.abs(u) < rc
        if ins.any():
            delR[i, 4 * t:4 * t + 4][:, ins] = ds[t]['delta'](u[ins])

def mpow(m, p):
    w, v = np.linalg.eigh(m)
    return (v * w**p) @ dag(v)
def rebuild(T, S, eps):
    Tl = mpow(S, -0.5) @ T
    O = dag(Tl) @ Tl
    C = Tl @ mpow(O, -0.5)
    return Tl, O, C, (C * eps) @ dag(C)

ks = 2 * np.pi * np.arange(-5, 7) / (nk * a)
nall = np.arange(-nmax, nmax + 1)
keys = 'S Tpw Ton Toff T eps Tae eae cae norm HL core e5 ecore npw'.split()
r = {x: [] for x in keys}
errT = 0.0
for k in ks:
    ph = np.exp(1j * k * Rs * a)
    S = np.tensordot(ph, sR, 1)
    q = k + 2 * np.pi * nall / a
    e_all, c_all = eigh(np.diag(q * q / 2) + Vae[nall[:, None] - nall[None, :] + 2 * nmax])
    b = pw_coeff(q)
    assert np.abs(dag(b) @ b - S).max() < 1e-8
    T_all = dag(b) @ c_all
    chik, Hchik = np.tensordot(ph, chiR, 1), np.tensordot(ph, HchiR, 1)
    Hex = chik.conj() @ Hchik.T * hg
    assert np.abs(Hex - (T_all * e_all) @ dag(T_all)).max() < 1e-7
    assert np.abs(Hex - (T_all[:, 2:] * e_all[2:]) @ dag(T_all[:, 2:])).max() > 1e-3
    Tl_all = mpow(S, -0.5) @ T_all
    out = np.r_[0:2, 6:len(q)]
    _, Oa, Ca, _ = rebuild(T_all[:, 2:6], S, e_all[2:6])
    assert np.abs(Tl_all[:, out] @ dag(Tl_all[:, out]) - Ca @ (np.eye(4) - Oa) @ dag(Ca)).max() < 1e-7
    assert np.linalg.eigvalsh(Oa).max() < 1 + 1e-8 and np.linalg.eigvalsh(Oa).min() > 0.05
    assert np.linalg.eigvalsh(dag(Tl_all[:, 2:7]) @ Tl_all[:, 2:7]).min() < 1e-10
    sel = q * q / 2 <= ecut + 1e-12
    n, qp = nall[sel], q[sel]
    beta = [(ds[t]['proj'] * ws) @ np.exp(1j * np.outer(xs + tau[t], qp)) / np.sqrt(a) for t in (0, 1)]
    H = np.diag(qp * qp / 2) + Vps[n[:, None] - n[None, :] + 2 * nmax]
    H = H + sum(dag(beta[t]) @ ds[t]['D'] @ beta[t] for t in (0, 1))
    Sp = np.eye(len(qp)) + sum(dag(beta[t]) @ ds[t]['Q'] @ beta[t] for t in (0, 1))
    e, c = eigh((H + dag(H)) / 2, (Sp + dag(Sp)) / 2)
    e, c = e[:4], c[:, :4]
    P = np.vstack(beta) @ c
    Tpw = dag(b[sel]) @ c
    Ton = (WR[7] * onsite) @ P
    Toff = np.tensordot(ph, WR, 1) @ P - Ton
    T = Tpw + Ton + Toff
    psi = np.exp(1j * np.outer(xg, qp)) @ c / np.sqrt(a) + np.tensordot(ph[6:9], delR, 1).T @ P
    errT = max(errT, np.abs(chik.conj() @ psi * hg - T).max())
    norm = np.sum(np.abs(psi)**2, 0) * hg
    fit = np.linalg.lstsq(chik.T, psi, rcond=None)[0]
    resid = np.sum(np.abs(psi - chik.T @ fit)**2, 0) * hg
    assert np.abs(resid - (norm - np.diag(dag(T) @ np.linalg.solve(S, T)).real)).max() < 1e-7
    assert np.abs(fit - np.linalg.solve(S, T)).max() < 1e-6
    vals = [S, Tpw, Ton, Toff, T, e, T_all[:, 2:6], e_all[2:6], c_all[:, 2:6], norm,
            mpow(S, -0.5) @ Hex @ mpow(S, -0.5), np.sum(np.abs(Tl_all[:, :2])**2),
            e_all[6], e_all[:2], len(qp)]
    for x, v in zip(keys, vals):
        r[x].append(v)
r = {x: np.array(v) for x, v in r.items()}
S, T, eps, Tae, eae = r['S'], r['T'], r['eps'], r['Tae'], r['eae']
assert errT < 1e-7
# PAW against AE: tolerances set by the finite partial-wave set
err_e, err_n = np.abs(eps - eae).max(), np.abs(r['norm'] - 1).max()
outer = lambda t: np.einsum('kmn,kln->knml', t, t.conj())
err_tt = np.abs(outer(T) - outer(Tae)).max()
assert err_e < 5e-3 and err_n < 1e-2 and err_tt < 1e-2
assert np.abs(r['Ton']).max() > 1e-2 and np.abs(r['Toff']).max() > 1e-3
spill = lambda t: 1 - np.einsum('kmn,kmn->n', t.conj(), np.linalg.solve(S, t)).real / nk
assert abs(spill(T)[:nocc].mean() - spill(Tae)[:nocc].mean()) < 5e-3

def pipeline(t, e):
    o = [rebuild(t[i], S[i], e[i]) for i in range(nk)]
    return [np.array([x[j] for x in o]) for j in range(4)]
toR = lambda Hk, R: np.tensordot(np.exp(-1j * ks * R * a), Hk, 1) / nk
def weights(C, Hk, R):   # [mu, nu, band], one order of the pair
    return f * np.einsum('k,kmn,kln,ml->mln', np.exp(1j * ks * R * a), C.conj(), C, toR(Hk, R)).real / nk
bond = lambda C, Hk, R: 2 * weights(C, Hk, R)[:2, 2:].sum((0, 1))
Tl, O, C, Hk = pipeline(T, eps)
_, _, Cae, Hkae = pipeline(Tae, eae)

# H(R) as a real-space integral between Wannier functions on the Born-von Karman ring
pc = 280
xr = np.arange(nk * pc) * a / pc
w = sum(np.exp(1j * np.outer(xr, ks[i] + 2 * np.pi * nall / a)) @ r['cae'][i] @ dag(Cae[i])
        for i in range(nk)) / (nk * np.sqrt(a))
kf = 2 * np.pi * np.fft.fftfreq(len(xr), a / pc)
Hw = np.fft.ifft(kf[:, None]**2 / 2 * np.fft.fft(w, axis=0), axis=0) + vcr(xr)[:, None] * w
for R in (-2, -1, 0, 1):
    assert np.abs(dag(w) @ np.roll(Hw, R * pc, axis=0) * a / pc - toR(Hkae, R)).max() < 1e-7
    assert np.abs(dag(w) @ np.roll(w, R * pc, axis=0) * a / pc - (R == 0) * np.eye(4)).max() < 1e-8
# C maximises Re Tr(T' U^+) over unitary U
rng = np.random.default_rng(1)
for th in (0.02, 0.3, 2.0):
    for _ in range(20):
        A = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
        U = C[8] @ expm(0.5j * th * (A + dag(A)))
        assert np.trace(Tl[8] @ dag(U)).real < np.trace(Tl[8] @ dag(C[8])).real
# COHP rules
eband = f * eps[:, :nocc].sum() / nk
allw = {R: weights(C, Hk, R)[:, :, :nocc].sum(2) for R in range(-5, 7)}
total = sum(v.sum() for v in allw.values())
assert abs(total - eband) < 1e-9
ic, icae, hf = {}, {}, {}
for R in (0, -1):
    ic[R], icae[R] = bond(C, Hk, R), bond(Cae, Hkae, R)
    assert abs(ic[R].sum()) < 1e-9 and abs(ic[R][:nocc].sum() - icae[R][:nocc].sum()) < 1e-2
    blk = np.zeros((nk, 4, 4), complex)
    blk[:, :2, 2:] = np.exp(1j * ks * R * a)[:, None, None] * toR(Hk, R)[:2, 2:]
    eb = lambda h: f * np.linalg.eigvalsh(Hk + h * (blk + dag(blk)))[:, :nocc].sum() / nk
    hf[R] = (eb(1e-4) - eb(-1e-4)) / 2e-4
    assert abs(hf[R] - ic[R][:nocc].sum()) < 1e-6
shift = 1.0
def schemes(d):
    p4, p3 = pipeline(T, eps + d), pipeline(T[:, :, :3], eps[:, :3] + d)
    Hraw = (T * (eps + d)[:, None, :]) @ dag(T)
    return np.array([bond(p4[2], p4[3], 0)[:nocc].sum(), bond(p3[2], p3[3], 0).sum(),
                     bond(np.linalg.solve(S, T), Hraw, 0)[:nocc].sum()])
s0, s1 = schemes(0.0), schemes(shift)
assert abs(s1[0] - s0[0]) < 1e-9 and abs(s1[1] - s0[1]) > 1e-2 and abs(s1[2] - s0[2]) > 1e-3

# 3D kernels, radial functions r^l exp(-r^2)
c1, c2 = np.sqrt(3 / (4 * np.pi)), np.sqrt(15 / (4 * np.pi))
g = np.linspace(-6, 6, 61)
X, Y, Z = np.meshgrid(g, g, g, indexing='ij')
qv = np.array([0.9, -0.4, 1.3])
qn = np.linalg.norm(qv)
wave = np.exp(1j * (qv[0] * X + qv[1] * Y + qv[2] * Z) - X * X - Y * Y - Z * Z) * 0.2**3
rr, rw = 4 * (gx + 1), 4 * gw
fb = []
for l, poly, yq in ((1, c1 * X, c1 * qv[0] / qn), (2, c2 * X * Z, c2 * qv[0] * qv[2] / qn**2)):
    form = 4 * np.pi * 1j**l * yq * np.sum(rw * rr**(2 + l) * np.exp(-rr * rr) * spherical_jn(l, qn * rr))
    assert abs(form - np.sum(poly * wave)) < 1e-9
    fb.append(form)
g = np.linspace(-rc, rc, 61)
X, Y, Z = np.meshgrid(g, g, g, indexing='ij')
cut = np.clip(1 - (X * X + Y * Y + Z * Z) / rc**2, 0, None)**4 * (g[1] - g[0])**3
px = lambda x, y, z, d: c1 * (x - d[0]) * np.exp(-(x - d[0])**2 - (y - d[1])**2 - (z - d[2])**2)
ct, cw = leggauss(24)
az = 2 * np.pi * np.arange(48) / 48
ux, uy = np.outer(np.sqrt(1 - ct**2), np.cos(az)), np.outer(np.sqrt(1 - ct**2), np.sin(az))
uz, aw = np.outer(ct, np.ones(48)), np.outer(cw, np.full(48, 2 * np.pi / 48))
rr, rw = rc * (gx + 1) / 2, rc * gw / 2
drad = rr * (1 - rr * rr / rc**2)**4
d3 = (1.0, 0.5, 0.8)
woff = sum(rw[i] * rr[i]**2 * drad[i] * np.sum(aw * c1 * uz * px(rr[i] * ux, rr[i] * uy, rr[i] * uz, d3))
           for i in range(80))
won = np.sum(rw * rr**3 * np.exp(-rr * rr) * drad)
assert abs(woff - np.sum(c1 * Z * cut * px(X, Y, Z, d3))) < 1e-7
assert abs(won - np.sum(c1 * X * cut * px(X, Y, Z, (0, 0, 0)))) < 1e-7
assert abs(np.sum(c1 * Z * cut * px(X, Y, Z, (0, 0, 0)))) < 1e-10

G0, Zb = 5, 11
gauge = lambda t: np.conj(t[G0, 0, 2]) / abs(t[G0, 0, 2])
HR0, HRm, HL0 = toR(Hk, 0).real, toR(Hk, -1).real, toR(r['HL'], 0).real
print(f'a = {a} bohr, tau_B = {tau[1]} bohr, bonds {tau[1]} and {a - tau[1]} bohr, alpha = {alpha} 1/bohr')
print(f'lambda A B = {fmt(lam, 1)}; depths (Ha) = {fmt(depth)}')
print(f'rc = {rc} bohr, Ecut = {ecut} Ha, Nk = {nk}, filled bands = {nocc}, f = {f}')
print(f'plane waves at k=0: PAW {r["npw"][G0]}, AE {len(nall)}')
print(f'second partial-wave energies even, odd (Ha) = {e_even2} {e_odd2}')
print('atomic core levels A B (Ha):', fmt([level(0, 0), level(1, 0)]))
print('atomic levels sA pA sB pB (Ha):', fmt(emu))
print('local pseudopotential at centre A B (Ha):', fmt([d['vloc'](0.0) for d in ds]))
print('AE core bands k=0 (Ha):', fmt(r['ecore'][G0]))
print('PAW bands k=0 (Ha):', fmt(eps[G0], 5))
print('AE bands k=0 (Ha):', fmt(eae[G0], 5), '; fifth:', fmt(r['e5'][G0], 5))
print('PAW bands k=pi/a (Ha):', fmt(eps[Zb], 5))
print('AE bands k=pi/a (Ha):', fmt(eae[Zb], 5))
print(f'max |eps PAW - AE| = {err_e:.2e} Ha; max |<psi|psi> - 1| = {err_n:.2e}')
print('overlap sA-sB short, long bond:', fmt([sR[7, 0, 2], sR[6, 0, 2]]))
print('S(k=0) row sA:', fmt(S[G0, 0].real))
print('S(k=0) row sB:', fmt(S[G0, 2].real))
for lab, x in (('plane-wave', 'Tpw'), ('on-site sphere', 'Ton'), ('off-site sphere', 'Toff'), ('total', 'T')):
    print(f'T band 3 k=0 {lab}:', fmt((r[x][G0, :, 2] * gauge(T)).real))
print('T band 3 k=0 AE:', fmt((Tae[G0, :, 2] * gauge(Tae)).real))
print(f'max |T formula - quadrature| = {errT:.1e}; max |TT+ PAW - AE| = {err_tt:.1e}')
print('O_nn k=0:', fmt(np.diag(O[G0]).real))
print('O eigenvalues k=0:', fmt(np.linalg.eigvalsh(O[G0])))
for lab, t in (('PAW', T), ('AE', Tae), ('PW only', r['Tpw']), ('PW + on-site', r['Tpw'] + r['Ton'])):
    sp = spill(t)
    print(f'spilling {lab}: bands {fmt(sp)}; charge {sp[:nocc].mean():.4f}; total {sp.mean():.4f}')
print(f'omitted weight trace (AE) = {spill(Tae).sum():.4f}, of which core = {r["core"].mean():.4f}')
print('H_rec on-site sA pA sB pB (Ha):', fmt(np.diag(HR0)))
print('exact Loewdin on-site (Ha):', fmt(np.diag(HL0)))
print('H_rec short ss sp ps pp (Ha):', fmt(HR0[:2, 2:].ravel()))
print('H_rec AE short ss sp ps pp (Ha):', fmt(toR(Hkae, 0).real[:2, 2:].ravel()))
print('exact Loewdin short (Ha):', fmt(HL0[:2, 2:].ravel()))
print('H_rec long ss sp ps pp (Ha):', fmt(HRm[:2, 2:].ravel()))
print('ICOHP short by pair ss sp ps pp (Ha):', fmt(2 * allw[0][:2, 2:].ravel()))
print('ICOHP long by pair ss sp ps pp (Ha):', fmt(2 * allw[-1][:2, 2:].ravel()))
for lab, R in (('short', 0), ('long', -1)):
    v = ic[R][:nocc].sum()
    print(f'COHP {lab} per band (Ha):', fmt(ic[R]))
    print(f'ICOHP {lab} = {v:.5f} Ha = {v * EV:.3f} eV; AE {icae[R][:nocc].sum():.5f} Ha; dE/deta {hf[R]:.5f} Ha')
on = allw[0][:2, :2].sum() + allw[0][2:, 2:].sum()
rest = total - on - ic[0][:nocc].sum() - ic[-1][:nocc].sum()
print(f'on-site ICOHP = {on:.5f} Ha; farther pairs = {rest:.5f} Ha')
print(f'sum of all ICOHP = {total:.5f} Ha; band energy PAW {eband:.5f} Ha, AE {f * eae[:, :nocc].sum() / nk:.5f} Ha')
print('short ICOHP N=4, N=3, raw (Ha):', fmt(s0, 5))
print(f'same after shift {shift} Ha (Ha):', fmt(s1, 5))
print(f'3D q = {fmt(qv, 1)} 1/bohr: px kernel {fb[0].imag:.6f} i, dxz kernel {fb[1].real:.6f} (a.u.)')
print(f'3D sphere: on-site {won:.6f}, off-site at d = {fmt(d3, 1)} bohr {woff:.6f} (a.u.)')
print('all tests passed')
```

Printed output:

```
a = 7.0 bohr, tau_B = 3.0 bohr, bonds 3.0 and 4.0 bohr, alpha = 1.5 1/bohr
lambda A B = 2.7 2.5; depths (Ha) = 11.2388 9.8438
rc = 1.2 bohr, Ecut = 50.0 Ha, Nk = 12, filled bands = 3, f = 2.0
plane waves at k=0: PAW 23, AE 69
second partial-wave energies even, odd (Ha) = 0.5 0.0
atomic core levels A B (Ha): -8.2013 -7.0312
atomic levels sA pA sB pB (Ha): -0.5513 -3.2513 -0.2812 -2.5312
local pseudopotential at centre A B (Ha): -5.2358 -4.5860
AE core bands k=0 (Ha): -8.2094 -7.0410
PAW bands k=0 (Ha): -3.28234 -2.55797 -0.75946 0.24247
AE bands k=0 (Ha): -3.28232 -2.55798 -0.75942 0.24247 ; fifth: 0.54774
PAW bands k=pi/a (Ha): -3.28126 -2.56293 -0.61203 -0.23862
AE bands k=pi/a (Ha): -3.28125 -2.56295 -0.61204 -0.23864
max |eps PAW - AE| = 3.55e-05 Ha; max |<psi|psi> - 1| = 3.07e-04
overlap sA-sB short, long bond: 0.4342 0.3001
S(k=0) row sA: 1.0448 -0.0000 0.7432 -0.1070
S(k=0) row sB: 0.7432 0.0823 1.1690 -0.0000
T band 3 k=0 plane-wave: 0.9117 0.0016 1.0339 0.0063
T band 3 k=0 on-site sphere: 0.0961 -0.0159 0.0509 0.0251
T band 3 k=0 off-site sphere: -0.0588 -0.0017 -0.1850 0.0051
T band 3 k=0 total: 0.9490 -0.0160 0.8998 0.0364
T band 3 k=0 AE: 0.9485 -0.0160 0.8994 0.0364
max |T formula - quadrature| = 4.5e-14; max |TT+ PAW - AE| = 1.1e-03
O_nn k=0: 0.9998 0.9995 0.9540 0.7565
O eigenvalues k=0: 0.7531 0.9569 0.9998 1.0000
spilling PAW: bands 0.0002 0.0004 0.0286 0.1556; charge 0.0097; total 0.0462
spilling AE: bands 0.0003 0.0005 0.0292 0.1561; charge 0.0100; total 0.0465
spilling PW only: bands 0.3999 0.3351 0.0520 0.6621; charge 0.2623; total 0.3623
spilling PW + on-site: bands 0.0005 -0.0008 -0.1573 0.4352; charge -0.0525; total 0.0694
omitted weight trace (AE) = 0.1861, of which core = 0.1569
H_rec on-site sA pA sB pB (Ha): -0.5068 -3.2350 -0.2870 -2.5294
exact Loewdin on-site (Ha): -0.8773 -3.2426 -1.0950 -2.5361
H_rec short ss sp ps pp (Ha): -0.2976 0.2648 -0.3122 0.0697
H_rec AE short ss sp ps pp (Ha): -0.2975 0.2646 -0.3120 0.0697
exact Loewdin short (Ha): 0.0347 0.2219 -0.2465 0.0650
H_rec long ss sp ps pp (Ha): -0.1422 -0.0817 0.1410 0.0038
ICOHP short by pair ss sp ps pp (Ha): -0.5087 -0.0373 -0.0936 -0.0011
ICOHP long by pair ss sp ps pp (Ha): -0.0710 -0.0022 -0.0222 0.0001
COHP short per band (Ha): -0.1571 -0.1076 -0.3760 0.6407
ICOHP short = -0.64070 Ha = -17.434 eV; AE -0.64050 Ha; dE/deta -0.64070 Ha
COHP long per band (Ha): -0.0261 -0.0135 -0.0556 0.0953
ICOHP long = -0.09528 Ha = -2.593 eV; AE -0.09539 Ha; dE/deta -0.09528 Ha
on-site ICOHP = -12.33276 Ha; farther pairs = -0.00300 Ha
sum of all ICOHP = -13.07174 Ha; band energy PAW -13.07174 Ha, AE -13.07175 Ha
short ICOHP N=4, N=3, raw (Ha): -0.64070 -0.64080 -0.20507
same after shift 1.0 Ha (Ha): -0.64070 0.10693 0.20560
3D q = 0.9 -0.4 1.3 1/bohr: px kernel 0.629633 i, dxz kernel -0.915136 (a.u.)
3D sphere: on-site 0.013474, off-site at d = 1.0 0.5 0.8 bohr -0.003736 (a.u.)
all tests passed
```
